# Shinnar-Le Roux pulse design: hard-pulse trains as pairs of polynomials: verification in Python

```python
"""Shinnar-Le Roux design. Tests: forward polynomials vs matrix exponentials of H,
magnetisation map vs Bloch generator, inverse recursion, cepstral vs root
factorisation, Jensen/optimality over all factors, a designed 90 deg pulse vs
Bloch simulation, and the O(dt^2) error of the hard-pulse approximation."""
import itertools
import numpy as np
from scipy.constants import hbar
from scipy.linalg import expm
from scipy.signal import remez
from scipy.integrate import quad
from scipy.spatial.transform import Rotation

pi = np.pi
gamma = 2*pi*10.7e6            # rad/(s T), chosen input
B0, n, T = 9.4, 64, 2e-3
dt = T/n
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0+0j, -1.0])

def cs(w):                     # w = phi*exp(i theta)
    return np.cos(abs(w)/2), 1j*np.exp(1j*np.angle(w))*np.sin(abs(w)/2)

def forward(ws):
    C, S = cs(ws[0]); a, b = np.array([C+0j]), np.array([S])
    for w in ws[1:]:
        C, S = cs(w); ap, bp = np.append(a, 0), np.insert(b, 0, 0)
        a, b = C*ap - np.conj(S)*bp, S*ap + C*bp
    return a, b

def back_step(a, b):
    t = b[0]/a[0]; C = 1/np.sqrt(1+abs(t)**2); S = t*C
    w = 2*np.arctan(abs(t))*np.exp(1j*np.angle(-1j*t))
    return w, C*a + np.conj(S)*b, -S*a + C*b

def inverse(a, b):             # returns train and largest discarded residual
    a, b = np.array(a, complex), np.array(b, complex); ws, res = [], 0.0
    while len(a):
        w, an, bn = back_step(a, b); ws.append(w)
        res = max(res, abs(bn[0]), abs(an[-1]) if len(a) > 1 else abs(an[0]-1))
        a, b = an[:-1], bn[1:]
    return np.array(ws[::-1]), res

def minphase(b, N=8192):
    c = np.fft.ifft(0.5*np.log1p(-abs(np.fft.fft(b, N))**2))
    c[1:N//2] *= 2; c[N//2+1:] = 0
    a = np.fft.ifft(np.exp(np.fft.fft(c)))
    assert abs(a[len(b):]).max() < 1e-12      # result is a polynomial
    return a[:len(b)]

def ev(p, x):                  # p(z) at z = exp(ix)
    return np.polyval(p[::-1], np.exp(-1j*np.asarray(x)))

def spin_U(ws, dw):            # definition: exp(-iH dt/hbar)
    U = np.eye(2, dtype=complex)
    for w in ws:
        B1 = w/(gamma*dt)
        Hrf = -hbar*gamma/2*(B1.real*sx + B1.imag*sy)
        U = expm(-1j*Hrf*dt/hbar) @ expm(-1j*(-hbar*dw/2*sz)*dt/hbar) @ U
    return U

def bloch(ws, f, mode, m=1):   # dM/dt = M x Omega, start from +z, units of M0
    x = 2*pi*np.atleast_1d(f)*dt; o = np.zeros_like(x)
    rot = lambda vx, vy, vz: Rotation.from_rotvec(-np.c_[vx+o, vy+o, vz+o])
    M = np.c_[o, o, o+1]
    for w in np.asarray(ws, complex):
        if mode == "hard":
            M = rot(w.real, w.imag, 0).apply(rot(0, 0, x).apply(M))
        elif mode == "const":
            M = rot(w.real, w.imag, x).apply(M)
        else:                  # symmetric splitting in m substeps
            P = rot(0, 0, x/(2*m)); step = P*rot(w.real/m, w.imag/m, 0)*P
            for _ in range(m):
                M = step.apply(M)
    return M
plus = lambda M: M[:, 0] + 1j*M[:, 1]
F = lambda ws: -np.log(np.cos(abs(ws)/2)).sum()
jensen = lambda b: np.exp(quad(lambda x: np.log1p(-abs(ev(b, x))**2), -pi, pi,
                               limit=1000, epsabs=1e-11, epsrel=1e-11)[0]/(4*pi))

# 1. forward map, magnetisation map, inverse: random complex train
rng = np.random.default_rng(1)
wr = rng.uniform(0.1, 1.5, 8)*np.exp(2j*pi*rng.random(8))
a, b = forward(wr)
assert abs(a[0]-np.prod(np.cos(abs(wr)/2))) < 1e-13
assert abs(a[-1]*np.conj(a[0]) + b[-1]*np.conj(b[0])) < 1e-13
gen = lambda O: np.array([np.cross(e, O) for e in np.eye(3)]).T
for x in rng.uniform(-pi, pi, 5):
    U = spin_U(wr, x/dt)
    al, be = np.exp(4j*x)*ev(a, x), np.exp(4j*x)*ev(b, x)
    assert abs(U-np.array([[al, -np.conj(be)], [be, np.conj(al)]])).max() < 1e-11
    M = rng.normal(size=3); Mp, Mz = M[0]+1j*M[1], M[2]
    for w in wr:
        M = expm(gen([w.real, w.imag, 0])) @ expm(gen([0, 0, x])) @ M
    ac, bc = np.conj(al), np.conj(be)
    assert abs(M[0]+1j*M[1]-(ac**2*Mp-be**2*np.conj(Mp)+2*ac*be*Mz)) < 1e-11
    assert abs(M[2]-(-2*(ac*bc*Mp).real+(abs(al)**2-abs(be)**2)*Mz)) < 1e-11
wb, res = inverse(a, b)
assert abs(wb-wr).max() < 1e-10 and res < 1e-11

# 2. factorisation by roots, all choices of zeros
def inner_roots(b):
    p = -np.convolve(b, np.conj(b[::-1])); p[len(b)-1] += 1
    r = np.roots(p); r = r[abs(r) < 1]; assert len(r) == len(b)-1
    return r
def from_roots(r, b):
    p = np.poly(r).astype(complex)
    return p*np.sqrt(1-np.sum(abs(b)**2))/np.linalg.norm(p)

b3 = 1j*np.sin(pi/4)*np.array([1, 2, 1])/4
a3, r3 = minphase(b3), inner_roots(b3)
assert abs(a3-from_roots(r3, b3)).max() < 1e-11
w3, _ = inverse(a3, b3); _, a2, b2 = back_step(a3, b3)
assert abs(w3.sum()-pi/2) < 1e-11
print("n=3: b/i =", np.round(b3.imag, 6), " a =", np.round(a3.real, 6))
print("n=3: zeros of A =", np.round(r3, 6), " |r| =", np.round(abs(r3), 6))
print(f"n=3: |b0/a0| = {abs(b3[0]/a3[0]):.6f}")
print("n=3: A_2 =", np.round(a2[:-1].real, 6), " B_2/i =", np.round(b2[1:].imag, 6))
print("n=3: phi (deg) =", np.round(np.degrees(w3.real), 4))

b6 = np.array([1, 2+1j, 3, 2-0.5j, 1.5j, 1])
b6 = b6*0.9/abs(np.fft.fft(b6, 4096)).max()
a6, r6 = minphase(b6), inner_roots(b6)
assert abs(a6-from_roots(r6, b6)).max() < 1e-10
assert abs(a6[0]-jensen(b6)) < 1e-9
tab = []
for flip in itertools.product([False, True], repeat=5):
    flip = np.array(flip)
    af = from_roots(np.where(flip, 1/np.conj(r6), r6), b6)
    wf, res = inverse(af, b6); assert res < 1e-8
    assert abs(np.exp(-F(wf))-a6[0].real*np.prod(abs(r6[flip]))) < 1e-8
    for x in (-1.3, 0.7):      # every factor realises the same B
        assert abs(spin_U(wf, x/dt)[1, 0]-np.exp(3j*x)*ev(b6, x)) < 1e-8
    tab.append((F(wf), np.sum(abs(wf)**2)))
tab = np.array(tab); assert tab[:, 0].argmin() == 0
print("n=6: max|B| = 0.9, |r| =", np.round(np.sort(abs(r6)), 4))
print(f"n=6: F min-phase {tab[0,0]:.5f}, next {np.sort(tab[:,0])[1]:.5f}, max {tab[:,0].max():.5f}")
print(f"n=6: sum phi^2 (rad^2) min-phase {tab[0,1]:.5f}, least other "
      f"{tab[1:,1].min():.5f}, max {tab[:,1].max():.5f}")

# 3. worked example
fp, fst, wt, fs = 1650.0, 2350.0, 10.0, 1/dt
h = remez(n, [0, fp, fst, fs/2], [1, 0], weight=[1, wt], fs=fs, grid_density=32, maxiter=100)
b = 1j*np.sin(pi/4)*h; a = minphase(b); w, res = inverse(a, b)
f = np.linspace(-fs/2, fs/2, 3201); x = 2*pi*f*dt
A, B = ev(a, x), ev(b, x)
uni = abs(abs(A)**2+abs(B)**2-1).max()
assert uni < 1e-12 and res < 1e-11
ph = np.unwrap(np.angle(A)); assert abs(ph[-1]-ph[0]) < 1e-6     # no winding
rmax = abs(np.roots(a)).max(); assert rmax < 1
assert abs(np.exp(-F(w))-jensen(b)) < 1e-8
assert abs(w.imag).max() < 1e-10 and abs(w-w[::-1]).max() < 1e-10
assert abs(w.real.sum()-2*np.arcsin(h.sum()*np.sin(pi/4))) < 1e-10
M = bloch(w, f, "hard"); dev = abs(plus(M)-2*np.conj(A)*B).max()
assert dev < 1e-10 and abs(M[:, 2]-(1-2*abs(B)**2)).max() < 1e-10
ps, st = abs(f) <= fp+1e-6, abs(f) >= fst-1e-6
hr = (ev(h, x)*np.exp(0.5j*(n-1)*x)).real
d1, d2 = (hr[ps]-1).max(), abs(hr[st]).max()
assert abs(d1/d2/wt-1) < 0.05                  # equiripple up to the Remez grid
u = d1+d1**2/2; y = d2/np.sqrt(2)
loss, leak, mz = 1-abs(plus(M)[ps]).min(), abs(plus(M)[st]).max(), abs(M[ps, 2]).max()
assert abs(loss-(1-np.sqrt(1-4*u*u))) < 1e-9 and abs(mz-2*u) < 1e-9
assert abs(leak-2*y*np.sqrt(1-y*y)) < 1e-9
assert abs(loss/(2*d1**2)-1) < 1.5*d1          # leading correction is +d1
teff = dt*((n-1)/2-(np.arange(n)*a.real).sum()/a.real.sum())
mp = plus(bloch(w, [0.1, -0.1], "hard"))
assert abs(-np.angle(mp[0]/mp[1])/(2*pi*0.2)/teff-1) < 1e-5
ws, _ = inverse(minphase(1e-3j*h), 1e-3j*h)    # small-tip limit
assert abs(ws-2e-3*h[::-1]).max() < 1e-4*abs(ws).max()
Mn = bloch(pi/2*h[::-1], f, "hard")            # naive Fourier pulse
c = abs(f) <= 4000; Mc = bloch(w, f[c], "const")
assert abs(plus(bloch(w, f[c], "split"))-(2*np.conj(A)*B*np.exp(-0.5j*x))[c]).max() < 1e-10
err = [np.linalg.norm(bloch(w, f[c], "split", m)-Mc, axis=1).max() for m in (1, 2, 4)]
assert 3.7 < err[1]/err[2] < 4.3
assert abs(bloch(w, fs, "hard")-bloch(w, 0.0, "hard")).max() < 1e-10
Mall = bloch(w, f, "const"); alias = abs(plus(bloch(w, fs+f[ps], "const"))).max()
B1 = w.real/(gamma*dt); f0 = gamma*B0/(2*pi)
for lab, val, unit in [
    ("gamma/2pi", gamma/2/pi/1e6, "MHz/T"), ("gamma", gamma, "rad/(s T)"), ("B0", B0, "T"),
    ("Larmor frequency", f0/1e6, "MHz"), ("hbar*gamma*B0", hbar*gamma*B0, "J"),
    ("n", n, ""), ("T", T*1e3, "ms"), ("dt", dt*1e6, "us"), ("period 1/dt", fs/1e3, "kHz"),
    ("pass edge", fp, "Hz"), ("stop edge", fst, "Hz"), ("stop weight", wt, ""),
    ("bandwidth fp+fst", fp+fst, "Hz"), ("bandwidth", (fp+fst)/f0*1e6, "ppm"),
    ("time-bandwidth", T*(fp+fst), ""), ("delta1", d1, ""), ("delta2", d2, ""), ("u", u, ""),
    ("h(1)", h.sum(), ""), ("max|B|", abs(B).max(), ""), ("a0 = prod C", a[0].real, ""),
    ("largest zero radius of A", rmax, ""), ("F", F(w), ""),
    ("sum phi^2/8", np.sum(abs(w)**2)/8, "rad^2"),
    ("b0/i", b[0].imag, ""), ("last angle phi_n", np.degrees(w[-1].real), "deg"),
    ("largest angle", np.degrees(abs(w).max()), "deg"),
    ("sum of angles", np.degrees(w.real.sum()), "deg"),
    ("peak B1", abs(B1).max()*1e6, "uT"),
    ("peak nutation", gamma*abs(B1).max()/2/pi, "Hz"),
    ("integral B1^2 dt", np.sum(B1**2)*dt*1e15, "uT^2 ms"),
    ("pass loss 1-|M+| (Bloch)", loss, "M0"), ("2 delta1^2", 2*d1**2, ""),
    ("pass max |Mz|", mz, "M0"), ("stop max |M+| (Bloch)", leak, "M0"),
    ("sqrt2 delta2", np.sqrt(2)*d2, ""), ("t_eff", teff*1e3, "ms"), ("t_eff/T", teff/T, ""),
    ("naive pulse pass loss", 1-abs(plus(Mn)[ps]).min(), "M0"),
    ("naive pulse stop max |M+|", abs(plus(Mn)[st]).max(), "M0"),
    ("const-step pass loss", 1-abs(plus(Mall)[ps]).min(), "M0"),
    ("const-step stop max |M+|", abs(plus(Mall)[st]).max(), "M0"),
    ("const-step alias band max |M+|", alias, "M0")]:
    print(f"{lab} = {val:.6g} {unit}")
print(f"splitting error |f|<=4 kHz, m=1,2,4: {err[0]:.3e} {err[1]:.3e} {err[2]:.3e} M0")
print(f"error ratios: {err[0]/err[1]:.3f} {err[1]/err[2]:.3f}")
print(f"unitarity {uni:.1e}, discarded terms {res:.1e}, Bloch vs 2A*B {dev:.1e}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
n=3: b/i = [0.176777 0.353553 0.176777]  a = [ 0.888716 -0.146447 -0.035163]
n=3: zeros of A = [ 0.297693+0.j -0.132909+0.j]  |r| = [0.297693 0.132909]
n=3: |b0/a0| = 0.198912
n=3: A_2 = [ 0.906127 -0.074658]  B_2/i = [0.37533 0.18024]
n=3: phi (deg) = [22.5 45.  22.5]
n=6: max|B| = 0.9, |r| = [0.3279 0.3586 0.3805 0.4015 0.7183]
n=6: F min-phase 0.15635, next 0.48718, max 4.50643
n=6: sum phi^2 (rad^2) min-phase 1.23321, least other 3.71093, max 20.69502
gamma/2pi = 10.7 MHz/T
gamma = 6.72301e+07 rad/(s T)
B0 = 9.4 T
Larmor frequency = 100.58 MHz
hbar*gamma*B0 = 6.6645e-26 J
n = 64 
T = 2 ms
dt = 31.25 us
period 1/dt = 32 kHz
pass edge = 1650 Hz
stop edge = 2350 Hz
stop weight = 10 
bandwidth fp+fst = 4000 Hz
bandwidth = 39.7693 ppm
time-bandwidth = 8 
delta1 = 0.0983989 
delta2 = 0.00984555 
u = 0.10324 
h(1) = 1.09834 
max|B| = 0.776685 
a0 = prod C = 0.960762 
largest zero radius of A = 0.9335 
F = 0.0400282 
sum phi^2/8 = 0.0399778 rad^2
b0/i = -0.00458295 
last angle phi_n = -0.546612 deg
largest angle = 11.9527 deg
sum of angles = 101.909 deg
peak B1 = 99.2958 uT
peak nutation = 1062.46 Hz
integral B1^2 dt = 2264.29 uT^2 ms
pass loss 1-|M+| (Bloch) = 0.0215492 M0
2 delta1^2 = 0.0193647 
pass max |Mz| = 0.20648 M0
stop max |M+| (Bloch) = 0.0139234 M0
sqrt2 delta2 = 0.0139237 
t_eff = 1.07326 ms
t_eff/T = 0.536632 
naive pulse pass loss = 0.0900333 M0
naive pulse stop max |M+| = 0.0911867 M0
const-step pass loss = 0.0215223 M0
const-step stop max |M+| = 0.0159978 M0
const-step alias band max |M+| = 0.0916542 M0
splitting error |f|<=4 kHz, m=1,2,4: 8.532e-03 2.129e-03 5.319e-04 M0
error ratios: 4.009 4.002
unitarity 2.4e-15, discarded terms 1.7e-15, Bloch vs 2A*B 1.4e-14
ALL CHECKS PASSED
```
